# Lifshitz pressure between absorbing plates from the stress of fluctuating fields: a numerical check

```python
# Result under test: the Lifshitz pressure between two absorbing half-spaces,
#   P = -(kT/pi) sum'_n int k dk kappa_n sum_pol R/(1-R),
#   R = r1 r2 exp(-2 kappa_n a), kappa_n^2 = k^2 + xi_n^2, xi_n = 2 pi n kT,
# obtained from the Maxwell stress of fluctuating fields in the vacuum gap a.
# P < 0 is attraction; the prime halves n = 0; pol = TE, TM.
# Internal units: hbar = c = 1, energies in eV, lengths in 1/eV.
# w: frequency, k: in-plane wavevector, q = sqrt(w^2-k^2): normal wavevector.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

HBARC_NM = const.hbar * const.c / const.e * 1e9       # eV nm
PASCAL = const.e / (HBARC_NM * 1e-9) ** 3             # eV^4 -> Pa
gap_nm, temperature = 100.0, 300.0
a = gap_nm / HBARC_NM
kT = const.k * temperature / const.e
# each plate: resonance, oscillator strength (plasma energy), damping, in eV
plates = [(5.0, 10.0, 1.0), (4.0, 12.0, 1.0)]


def panels(edges, order):
    """Composite Gauss-Legendre nodes and weights."""
    x, wt = np.polynomial.legendre.leggauss(order)
    edges = np.asarray(edges, float)
    half = np.diff(edges)[:, None] / 2
    mid = (edges[1:] + edges[:-1])[:, None] / 2
    return (mid + half * x).ravel(), (half * wt).ravel()


def upper_root(z):
    """Square root continued from the upper half-plane, cut along -i."""
    return np.exp(0.25j * np.pi) * np.sqrt(-1j * np.asarray(z, complex))


def permittivity(w, plate):
    w0, wp, damping = plate
    return 1 + wp**2 / (w0**2 - w * w - 1j * damping * w)


def round_trip(q, w, pair):
    """Round-trip factors R for TE and TM waves."""
    te = np.exp(2j * q * a)
    tm = te
    for plate in pair:
        eps = permittivity(w, plate)
        qm = upper_root(q * q + (eps - 1) * w * w)
        te = te * (q - qm) / (q + qm)
        tm = tm * (eps * q - qm) / (eps * q + qm)
    return te, tm


# --- fluctuation-dissipation theorem for an overdamped oscillator ---
# Left side: normal modes of oscillator plus explicit bath; right: Im(response).
osc_damping, osc_kT, n_bath, w_max = 2.5, 0.5, 1600, 160.0
dw = w_max / n_bath
wb = (np.arange(n_bath) + 0.5) * dw
coupling = wb * np.sqrt(2 * osc_damping * dw / np.pi)
K = np.diag(np.concatenate(([1 + np.sum(coupling**2 / wb**2)], wb**2)))
K[0, 1:] = K[1:, 0] = -coupling
lam, vec = np.linalg.eigh(K)
modes = np.sqrt(lam)
var_bath = np.sum(vec[0]**2 / (2 * modes * np.tanh(modes / (2 * osc_kT))))


def fdt_integrand(w):
    im_chi = osc_damping * w / ((1 - w * w)**2 + (osc_damping * w)**2)
    return im_chi / np.tanh(w / (2 * osc_kT)) / np.pi


var_fdt = (quad(fdt_integrand, 1e-12, 5, limit=200)[0]
           + quad(fdt_integrand, 5, np.inf, limit=200)[0])
assert abs(var_bath / var_fdt - 1) < 1e-2   # finite bath cutoff

# --- Maxwell stress of one TE or TM wave, from the tensor itself ---
w_t, k_t, u_t, du_t = 3.1, 1.7, 0.6 + 0.3j, -0.8 + 1.1j
transverse = np.array([0, u_t, 0])
curl = np.array([-du_t, 0, 1j * k_t * u_t])
signs = np.array([-1, -1, 1])
reduced = -((w_t**2 - k_t**2) * abs(u_t)**2 + abs(du_t)**2) / (2 * w_t**2)
for E, B in ((transverse, curl / (1j * w_t)),
             (-curl / (1j * w_t), transverse)):
    stress = 0.5 * np.sum(signs * (abs(E)**2 + abs(B)**2))
    assert abs(stress - reduced) < 1e-12


# --- stress radiated by sources in the plates versus reflection formula ---
def march(w, k, pol, plate, distance):
    """Wave from deep in a plate into the gap, with its absorption integral."""
    eps = permittivity(w, plate)
    p, s = (1.0, k*k - w*w*eps) if pol == 0 else (1/eps, k*k/eps - w*w)
    depth = 14 / upper_root(eps * w * w - k * k).imag

    def inside(_, y):
        du = y[1] / p
        loss = -np.imag(s) * abs(y[0])**2 - np.imag(p) * abs(du)**2
        return np.array([du, s * y[0], loss])

    opts = dict(method="DOP853", rtol=1e-10, atol=1e-12)
    y = solve_ivp(inside, (0, depth), np.array([0, 1, 0], complex), **opts).y[:, -1]
    sg = k * k - w * w
    v = solve_ivp(lambda _, f: np.array([f[1], sg * f[0]]),
                  (0, distance), y[:2], **opts).y[:, -1]
    return v[0], v[1], y[2].real


stress_rows = []
for w_s, k_s in ((6.0, 2.0), (3.0, 5.0)):
    q_s = upper_root(w_s**2 - k_s**2)
    q2 = w_s**2 - k_s**2
    for pol in (0, 1):
        R = round_trip(q_s, w_s, plates)[pol]
        formula = np.real(q_s * (1 + R) / (1 - R))
        for fraction in (0.3, 0.7):
            uL, vL, lossL = march(w_s, k_s, pol, plates[0], fraction * a)
            uR, vR, lossR = march(w_s, k_s, pol, plates[1], (1 - fraction) * a)
            norm = 1 / abs(vL * uR + uL * vR)**2
            sources = norm * (lossL * (q2 * abs(uR)**2 + abs(vR)**2)
                              + lossR * (q2 * abs(uL)**2 + abs(vL)**2))
            assert abs(sources - formula) < 1e-6 * (1 + abs(formula))
        stress_rows.append((w_s, k_s, ("TE", "TM")[pol], sources, formula))

# --- no zeros of 1-R above the real axis (phase winding at fixed k) ---
line = np.linspace(0, 400, 200001) + 0.02j
largest_phase = 0.0
for k_s in (0.5, 2.0, 6.0):
    for R in round_trip(upper_root(line**2 - k_s**2), line, plates):
        phase = np.unwrap(np.angle(1 - R))
        largest_phase = max(largest_phase, abs(phase[-1] - phase[0]))
assert largest_phase < 0.02

# --- the cavity resonance lies below the real axis ---
k_res = 2.0


def te_denominator(w):
    return 1 - round_trip(upper_root(w * w - k_res**2), w, plates)[0]


re0, im0 = np.meshgrid(np.linspace(3, 12, 37), np.linspace(-3, 1, 17))
trial = (re0 + 1j * im0).ravel()
with np.errstate(all="ignore"):
    for _ in range(60):
        slope = (te_denominator(trial + 1e-6) - te_denominator(trial - 1e-6)) / 2e-6
        trial = trial - te_denominator(trial) / slope
    good = ((abs(te_denominator(trial)) < 1e-9) & (trial.real > k_res + 0.5)
            & (trial.real < 15) & (abs(trial.imag) < 3))
roots = trial[good]
assert len(roots) > 0 and np.all(roots.imag < 0)
resonance = roots[np.argmax(roots.imag)]
circle = resonance + 0.05 * np.exp(1j * np.linspace(0, 2 * np.pi, 2001))
turn = np.unwrap(np.angle(te_denominator(circle)))
winding = (turn[-1] - turn[0]) / (2 * np.pi)
assert abs(winding - 1) < 1e-6

# --- pressure on the imaginary frequency axis ---
s_nodes, s_wts = panels([0, 0.1, 0.5, 2, 6, 14, 40], 16)


def imaginary_axis(xi, pair):
    """int k dk kappa R/(1-R), rows TE and TM, one column per frequency."""
    xi = np.asarray(xi, float)[:, None]
    kappa = np.sqrt(s_nodes**2 + xi**2)
    factors = round_trip(1j * kappa, 1j * xi, pair)
    return np.array([np.real(R / (1 - R) * kappa * s_nodes) @ s_wts
                     for R in factors])


xi_n = 2 * np.pi * kT * np.arange(300)


def matsubara_parts(pair):
    terms = -kT / np.pi * imaginary_axis(xi_n, pair) * PASCAL
    terms[:, 0] *= 0.5
    return terms


terms = matsubara_parts(plates)
P_sum = terms.sum()
xi_nodes, xi_wts = panels([0, 0.1, 0.5, 2, 6, 14, 40], 16)
P_zero = -(imaginary_axis(xi_nodes, plates).sum(0) @ xi_wts) / (2*np.pi**2) * PASCAL
weak = [(w0, wp, 0.01 * g) for w0, wp, g in plates]
P_weak = matsubara_parts(weak).sum()

# --- pressure on the real frequency axis, at fixed real wavevector ---
# Below the light line w = k sin(theta); above it q itself is the variable.
theta, theta_wt = panels(np.linspace(0, np.pi / 2, 61), 16)
q_edges = np.concatenate((np.arange(160) * 0.1, np.arange(16, 40),
                          np.arange(40, 1201, 4)))
q_prop, q_wt = panels(q_edges, 12)


def real_frequency_pieces(k):
    """Weighted contributions to dP/dk from real frequencies, in eV^3."""
    w = np.concatenate((k * np.sin(theta), np.sqrt(k * k + q_prop**2)))
    q = np.concatenate((1j * k * np.cos(theta), q_prop))
    weight = np.concatenate((k * np.cos(theta) * theta_wt,
                             q_prop * q_wt / w[theta.size:]))
    total = sum(R / (1 - R) for R in round_trip(q, w, plates))
    return weight * k * np.real(q * total) / np.tanh(w / (2*kT)) / (2*np.pi**2)


def matsubara_at(k):
    """dP/dk from the Matsubara sum, in eV^3."""
    kappa = np.sqrt(k * k + xi_n**2)
    total = sum(R / (1 - R) for R in round_trip(1j * kappa, 1j * xi_n, plates))
    series = np.real(kappa * total)
    series[0] *= 0.5
    return -kT / np.pi * k * series.sum()


k_nodes, k_wts = panels([0, 0.1, 0.5, 2, 6, 18], 16)
density_real = np.array([real_frequency_pieces(k).sum() for k in k_nodes])
density_sum = np.array([matsubara_at(k) for k in k_nodes])
k_mismatch = np.max(abs(density_real - density_sum)) / np.max(abs(density_sum))
assert k_mismatch < 1e-3                # quadrature and frequency cutoff
P_real = density_real @ k_wts * PASCAL
assert abs(P_real / P_sum - 1) < 1e-3   # wavevector and frequency cutoffs
k_show = 2.0
pieces = real_frequency_pieces(k_show)
show_sum = matsubara_at(k_show)


# --- ideal mirrors: regularised sum over true modes versus Lifshitz integral ---
def mode_energy(length, cutoff=0.02):
    x = np.arange(3000) * np.pi / length
    shell = np.exp(-cutoff*x) * (x*x/cutoff + 2*x/cutoff**2 + 2/cutoff**3)
    shell[0] *= 0.5
    return (shell.sum() - 6 * length / (np.pi * cutoff**4)) / (2 * np.pi)


P_modes = -(mode_energy(1.01) - mode_energy(0.99)) / 0.02
kap = np.sqrt(s_nodes[:, None]**2 + xi_nodes[None, :]**2)
ideal_grid = s_nodes[:, None] * kap * np.exp(-2*kap) / (-np.expm1(-2*kap))
P_mirror = -(s_wts @ ideal_grid @ xi_wts) / np.pi**2
assert abs(P_modes / P_mirror - 1) < 5e-3   # finite cutoff and difference step
assert abs(P_mirror / (-np.pi**2 / 240) - 1) < 1e-4
P_ideal = -np.pi**2 / (240 * a**4) * PASCAL

print(f"gap = {gap_nm:.0f} nm, temperature = {temperature:.0f} K")
for i, plate in enumerate(plates, 1):
    print(f"plate {i}: resonance, strength, damping = {plate} eV")
    print(f"plate {i}: static permittivity = {permittivity(0.0, plate).real:.3f}")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"first Matsubara energy = {xi_n[1]:.4f} eV")
print(f"gap energy hbar c/a = {1/a:.4f} eV")
print(f"overdamped oscillator: damping/frequency = {osc_damping}, kT = {osc_kT}")
print(f"  variance from oscillator-plus-bath modes = {var_bath:.5f} (dimensionless)")
print(f"  variance from dissipation integral = {var_fdt:.5f} (dimensionless)")
print("stress factor Re[q(1+R)/(1-R)]: plate sources | formula, in eV")
for w_s, k_s, name, src, frm in stress_rows:
    print(f"  {name}, w = {w_s} eV, ck = {k_s} eV: {src:.6f} | {frm:.6f}")
print(f"largest net phase of 1-R above real axis = {largest_phase:.1e} rad")
print(f"TE resonance at ck = {k_res} eV: real part = {resonance.real:.4f} eV")
print(f"TE resonance: imaginary part = {resonance.imag:.4f} eV")
print(f"zeros counted on circle around resonance = {winding:.3f}")
print(f"dP/dk at ck = {k_show} eV, hbar = c = 1, in eV^3:")
print(f"  Matsubara sum = {show_sum:.6f}")
print(f"  real-frequency integral = {pieces.sum():.6f}")
print(f"  its positive part = {pieces[pieces > 0].sum():.4f}")
print(f"  its negative part = {pieces[pieces < 0].sum():.4f}")
print(f"largest mismatch over all k / largest dP/dk = {k_mismatch:.1e}")
print(f"pressure, Matsubara sum = {P_sum:.4f} Pa")
print(f"pressure, real-frequency integral = {P_real:.4f} Pa")
print(f"TE part = {terms[0].sum():.4f} Pa")
print(f"TM part = {terms[1].sum():.4f} Pa")
print(f"static n = 0 part = {terms[:, 0].sum():.4f} Pa")
print(f"pressure at zero temperature = {P_zero:.4f} Pa")
print(f"pressure with damping divided by 100 = {P_weak:.4f} Pa")
print(f"ideal-mirror pressure at zero temperature = {P_ideal:.4f} Pa")
print(f"ratio zero-temperature pressure / ideal = {P_zero/P_ideal:.4f}")
print(f"ideal mirrors, mode sum = {P_modes:.6f} hbar c/a^4")
print(f"ideal mirrors, Lifshitz integral = {P_mirror:.6f} hbar c/a^4")
print("done: every assertion held")
```

Printed output:

```
gap = 100 nm, temperature = 300 K
plate 1: resonance, strength, damping = (5.0, 10.0, 1.0) eV
plate 1: static permittivity = 5.000
plate 2: resonance, strength, damping = (4.0, 12.0, 1.0) eV
plate 2: static permittivity = 10.000
thermal energy kT = 0.02585 eV
first Matsubara energy = 0.1624 eV
gap energy hbar c/a = 1.9733 eV
overdamped oscillator: damping/frequency = 2.5, kT = 0.5
  variance from oscillator-plus-bath modes = 0.60661 (dimensionless)
  variance from dissipation integral = 0.60591 (dimensionless)
stress factor Re[q(1+R)/(1-R)]: plate sources | formula, in eV
  TE, w = 6.0 eV, ck = 2.0 eV: 4.457460 | 4.457460
  TM, w = 6.0 eV, ck = 2.0 eV: 3.591569 | 3.591569
  TE, w = 3.0 eV, ck = 5.0 eV: 0.106433 | 0.106433
  TM, w = 3.0 eV, ck = 5.0 eV: -0.102643 | -0.102643
largest net phase of 1-R above real axis = 5.1e-09 rad
TE resonance at ck = 2.0 eV: real part = 9.3644 eV
TE resonance: imaginary part = -0.1831 eV
zeros counted on circle around resonance = 1.000
dP/dk at ck = 2.0 eV, hbar = c = 1, in eV^3:
  Matsubara sum = -0.027906
  real-frequency integral = -0.027906
  its positive part = 3.4948
  its negative part = -3.5227
largest mismatch over all k / largest dP/dk = 1.5e-05
pressure, Matsubara sum = -2.3402 Pa
pressure, real-frequency integral = -2.3403 Pa
TE part = -0.2610 Pa
TM part = -2.0793 Pa
static n = 0 part = -0.0973 Pa
pressure at zero temperature = -2.3401 Pa
pressure with damping divided by 100 = -2.4346 Pa
ideal-mirror pressure at zero temperature = -13.0013 Pa
ratio zero-temperature pressure / ideal = 0.1800
ideal mirrors, mode sum = -0.041098 hbar c/a^4
ideal mirrors, Lifshitz integral = -0.041123 hbar c/a^4
done: every assertion held
```
